**Classical capture barrier for equally curved parabolas**

The program tests E_b = (λ − ΔE)²/(4λ), where E_b is measured from the free-carrier minimum, ΔE is the energy between the two minima, and λ = kd²/2 is the relaxation energy of one state with force constant k and displacement d. It asserts agreement with numerically located crossings for six transition energies, and with a constrained search in a three-mode example. It also asserts the reverse barrier, the vertical energies, and the classical thermal density and its Arrhenius slope at 300 K. An explicit Franck–Condon sum is compared with a Bessel-function form at four temperatures, and that form is compared with the classical density at two high temperatures. For rough parameters of a midgap trap in GaAs, the output gives λ = 0.375 eV and E_b = 0.079 eV. With each discrete line spread over one phonon energy, the quantum density exceeds the classical one by a factor of 1.41 at 300 K and 99 at 100 K. Ten-percent changes in the final curvature move the barrier to 0.050 or 0.129 eV, so the equal-curvature assumption matters for this example.

## Numerical check

```python
"""
Result under test: for two equally curved parabolas
    E_i(x) = dE + k x^2/2      (free carrier, empty trap)
    E_f(x) = k (x - d)^2/2     (captured carrier)
the classical capture barrier above the minimum of E_i is
    E_b = (lam - dE)^2 / (4 lam),   lam = k d^2/2.
dE: energy between minima; lam: relaxation energy of one state;
k: force constant; d: displacement between minima.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.special import ive

eV = const.e
kB = const.k / eV
hartree = const.physical_constants["Hartree energy in eV"][0]


def barrier_formula(lam, dE):
    return (lam - dE) ** 2 / (4 * lam)


# Example inputs: rough values for a midgap trap in GaAs
mass_amu = 72.0
phonon = 0.030
d = 0.22
dE = 0.72
omega_SI = phonon * eV / const.hbar
k = mass_amu * const.atomic_mass * omega_SI**2 * 1e-20 / eV
lam = 0.5 * k * d**2
S = lam / phonon
p = round(dE / phonon)
assert abs(p * phonon - dE) < 1e-12


def harmonic(u, stiffness=k):
    return 0.5 * stiffness * u**2


def crossing(well_i, well_f, energy, low, high):
    """Root of the gap between two surfaces, and its height in the initial well."""
    x = brentq(lambda y: energy + well_i(y) - well_f(y - d), low, high,
               xtol=1e-13)
    return x, well_i(x)


# Crossings found from the surfaces, in all regimes
for energy in (-0.5, 0.0, 0.2, lam, 0.72, 1.2):
    x, height = crossing(harmonic, harmonic, energy, -5, 5)
    assert abs(height - barrier_formula(lam, energy)) < 1e-9
    assert abs(x - (lam - energy) / (k * d)) < 1e-9
    reverse = harmonic(x - d)
    assert abs(reverse - (lam + energy) ** 2 / (4 * lam)) < 1e-9
    if -lam < energy < lam - 1e-9:
        assert 0 < x < d
    if energy > lam + 1e-9:
        assert x < 0
x_c, E_b = crossing(harmonic, harmonic, dE, -5, 5)
E_reverse = harmonic(x_c - d)
vertical_i = dE + harmonic(0.0) - harmonic(-d)
vertical_f = dE + harmonic(d) - harmonic(0.0)
assert abs(vertical_i - (dE - lam)) < 1e-12
assert abs(vertical_f - (dE + lam)) < 1e-12

# Three coupled modes: constrained search for the lowest crossing
K = np.array([[15.0, 3.0, 1.0], [3.0, 12.0, 2.0], [1.0, 2.0, 18.0]])
shift = np.array([0.15, -0.10, 0.12])
lam3 = 0.5 * shift @ K @ shift


def energy3(x):
    return 0.5 * x @ K @ x


search = minimize(energy3, [0.1, 0.1, -0.1], method="SLSQP",
                  constraints={"type": "eq", "fun": lambda x:
                               dE + energy3(x) - energy3(x - shift)},
                  options={"ftol": 1e-12, "maxiter": 500})
assert abs(search.fun - barrier_formula(lam3, dE)) < 1e-5
assert np.allclose(search.x, shift * (lam3 - dE) / (2 * lam3), atol=1e-3)

# Classical thermal density of zero gap, by quadrature with a narrow Gaussian
grid = np.linspace(-1, 1, 200001)
gap = dE + harmonic(grid) - harmonic(grid - d)
width = 0.001
narrow = np.exp(-0.5 * (gap / width) ** 2) / (width * np.sqrt(2 * np.pi))


def density_quadrature(beta):
    weight = np.exp(-beta * harmonic(grid))
    return np.sum(weight * narrow) / np.sum(weight)


def density_classical(kT):
    return np.exp(-barrier_formula(lam, dE) / kT) / np.sqrt(4*np.pi*lam*kT)


kT300 = kB * 300
beta300 = 1 / kT300
weights = np.exp(-beta300 * harmonic(grid))
weights /= weights.sum()
gap_mean = weights @ gap
gap_variance = weights @ (gap - gap_mean) ** 2
assert abs(gap_mean - (dE - lam)) < 1e-8
assert abs(gap_variance / (2 * lam * kT300) - 1) < 1e-8
# The finite width of the narrow Gaussian limits these two comparisons
assert abs(density_quadrature(beta300) / density_classical(kT300) - 1) < 1e-3
h = 0.01 * beta300
slope_classical = -(np.log(density_quadrature(beta300 + h))
                    - np.log(density_quadrature(beta300 - h))) / (2 * h)
assert abs(slope_classical - (E_b - kT300 / 2)) < 1e-4

# Quantum thermal density: explicit Franck-Condon sum and Bessel form
size = 300
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
overlap = expm(np.sqrt(S) * (lower.T - lower))
levels = np.arange(70)
franck_condon = overlap[levels + p, levels] ** 2


def density_sum(kT):
    q = np.exp(-phonon / kT)
    return np.sum((1 - q) * q**levels * franck_condon) / phonon


def density_bessel(kT):
    n = 1 / np.expm1(phonon / kT)
    z = 2 * S * np.sqrt(n * (n + 1))
    log_value = (-S * (2*n + 1) + p * phonon / (2*kT)
                 + np.log(ive(p, z)) + z)
    return np.exp(log_value) / phonon


temperatures = (100, 200, 300, 400)
for T in temperatures:
    assert abs(density_sum(kB*T) / density_bessel(kB*T) - 1) < 1e-7
assert abs(density_bessel(10*phonon) / density_classical(10*phonon) - 1) < 0.01
assert abs(density_bessel(40*phonon) / density_classical(40*phonon) - 1) < 0.001
slope_quantum = -(np.log(density_sum(1 / (beta300 + h)))
                  - np.log(density_sum(1 / (beta300 - h)))) / (2 * h)


# Changed surfaces at fixed displacement and transition energy
def morse(a):
    return lambda u: k / (2 * a**2) * (1 - np.exp(-a * u)) ** 2


curvature = {}
for factor in (0.9, 1.1):
    curvature[factor] = crossing(
        harmonic, lambda u: harmonic(u, factor * k), dE, -0.6, 0)[1]
anharmonic = {a: crossing(morse(a), morse(a), dE, -0.6, 0)[1]
              for a in (-0.5, 0.5)}
assert abs(crossing(morse(1e-4), morse(1e-4), dE, -0.6, 0)[1] - E_b) < 1e-3

# Carrier kinetic energy adds to the transition energy
carrier_density_cm3 = 2e18
band_mass = 0.067
fermi = (const.hbar**2 * (3*np.pi**2 * carrier_density_cm3*1e6) ** (2/3)
         / (2 * band_mass * const.m_e) / eV)
thermal = 1.5 * kT300
level_shift = 0.05

print(f"Effective mass: {mass_amu:.1f} amu")
print(f"Phonon energy: {phonon:.3f} eV")
print(f"Displacement d: {d:.3f} angstrom")
print(f"Transition energy dE: {dE:.3f} eV")
print(f"Force constant k: {k:.3f} eV/angstrom^2")
print(f"Relaxation energy lam: {lam:.4f} eV")
print(f"Huang-Rhys factor S: {S:.2f} (no unit)")
print(f"Phonons emitted p: {p} (no unit)")
print(f"Vertical energy at x=0: {vertical_i:.4f} eV")
print(f"Vertical energy at x=d: {vertical_f:.4f} eV")
print(f"Crossing x_c: {x_c:.4f} angstrom")
print(f"Capture barrier from crossing: {E_b:.4f} eV")
print(f"Capture barrier from formula: {barrier_formula(lam, dE):.4f} eV")
print(f"Capture barrier, converted: {E_b/hartree:.6f} hartree")
print(f"Reverse barrier: {E_reverse:.4f} eV")
for energy in (0.0, 0.2, lam, 0.5, 0.9):
    height = crossing(harmonic, harmonic, energy, -5, 5)[1]
    print(f"Barrier at dE={energy:.4f} eV: {abs(height):.4f} eV")
print(f"Three-mode lam: {lam3:.4f} eV")
print(f"Three-mode barrier, search: {search.fun:.4f} eV")
print(f"Three-mode barrier, formula: {barrier_formula(lam3, dE):.4f} eV")
print(f"kT at 300 K: {kT300:.5f} eV")
print(f"Gap standard deviation, 300 K: {np.sqrt(gap_variance):.4f} eV")
print(f"Boltzmann factor, 300 K: {np.exp(-E_b/kT300):.4f} (no unit)")
for T in temperatures:
    print(f"Classical density, {T} K: {density_classical(kB*T):.3e} 1/eV")
    print(f"Quantum density, {T} K: {density_sum(kB*T):.3e} 1/eV")
    ratio = density_sum(kB*T) / density_classical(kB*T)
    print(f"Quantum/classical, {T} K: {ratio:.3f} (no unit)")
print(f"Classical Arrhenius slope, 300 K: {slope_classical:.4f} eV")
print(f"Quantum Arrhenius slope, 300 K: {slope_quantum:.4f} eV")
for factor, value in curvature.items():
    print(f"Barrier, final curvature x {factor:.1f}: {value:.4f} eV")
for a, value in anharmonic.items():
    print(f"Barrier, Morse a={a:+.1f} 1/angstrom: {value:.4f} eV")
for change in (-level_shift, level_shift):
    value = barrier_formula(lam, dE + change)
    print(f"Barrier, dE shifted {change:+.2f} eV: {value:.4f} eV")
print(f"Mean kinetic energy, nondegenerate gas, 300 K: {thermal:.4f} eV")
print(f"Barrier at that energy: {barrier_formula(lam, dE+thermal):.4f} eV")
print(f"Carrier density: {carrier_density_cm3:.1e} cm^-3")
print(f"Band mass: {band_mass:.3f} electron masses")
print(f"Fermi energy at 0 K: {fermi:.4f} eV")
print(f"Barrier at Fermi energy: {barrier_formula(lam, dE+fermi):.4f} eV")
print("verified")
```

Printed output:

```
Effective mass: 72.0 amu
Phonon energy: 0.030 eV
Displacement d: 0.220 angstrom
Transition energy dE: 0.720 eV
Force constant k: 15.502 eV/angstrom^2
Relaxation energy lam: 0.3751 eV
Huang-Rhys factor S: 12.50 (no unit)
Phonons emitted p: 24 (no unit)
Vertical energy at x=0: 0.3449 eV
Vertical energy at x=d: 1.0951 eV
Crossing x_c: -0.1011 angstrom
Capture barrier from crossing: 0.0793 eV
Capture barrier from formula: 0.0793 eV
Capture barrier, converted: 0.002913 hartree
Reverse barrier: 0.7993 eV
Barrier at dE=0.0000 eV: 0.0938 eV
Barrier at dE=0.2000 eV: 0.0204 eV
Barrier at dE=0.3751 eV: 0.0000 eV
Barrier at dE=0.5000 eV: 0.0104 eV
Barrier at dE=0.9000 eV: 0.1836 eV
Three-mode lam: 0.3073 eV
Three-mode barrier, search: 0.1385 eV
Three-mode barrier, formula: 0.1385 eV
kT at 300 K: 0.02585 eV
Gap standard deviation, 300 K: 0.1393 eV
Boltzmann factor, 300 K: 0.0466 (no unit)
Classical density, 100 K: 5.028e-04 1/eV
Quantum density, 100 K: 4.998e-02 1/eV
Quantum/classical, 100 K: 99.402 (no unit)
Classical density, 200 K: 3.532e-02 1/eV
Quantum density, 200 K: 1.022e-01 1/eV
Quantum/classical, 200 K: 2.895 (no unit)
Classical density, 300 K: 1.336e-01 1/eV
Quantum density, 300 K: 1.885e-01 1/eV
Quantum/classical, 300 K: 1.411 (no unit)
Classical density, 400 K: 2.489e-01 1/eV
Quantum density, 400 K: 2.840e-01 1/eV
Quantum/classical, 400 K: 1.141 (no unit)
Classical Arrhenius slope, 300 K: 0.0663 eV
Quantum Arrhenius slope, 300 K: 0.0389 eV
Barrier, final curvature x 0.9: 0.1285 eV
Barrier, final curvature x 1.1: 0.0503 eV
Barrier, Morse a=-0.5 1/angstrom: 0.1596 eV
Barrier, Morse a=+0.5 1/angstrom: 0.0405 eV
Barrier, dE shifted -0.05 eV: 0.0579 eV
Barrier, dE shifted +0.05 eV: 0.1039 eV
Mean kinetic energy, nondegenerate gas, 300 K: 0.0388 eV
Barrier at that energy: 0.0981 eV
Carrier density: 2.0e+18 cm^-3
Band mass: 0.067 electron masses
Fermi energy at 0 K: 0.0864 eV
Barrier at Fermi energy: 0.1239 eV
verified
```
